# Binding, size and ionization of a hydrogenic donor in GaN

## Problem

A donor atom in gallium nitride brings one electron more than the bonds need. The electron can move in the conduction band, but the donor left behind carries one positive charge and attracts it. Take an electron mass $m=0.2$, in units of the free-electron mass, and a static relative permittivity $\varepsilon=8.9$.

1. Estimate by scaling the energy that binds the electron and the size of its orbit.
2. Solve the model exactly for its ground state and compare.
3. A lightly doped layer has $10^{16}$ donors and $2\times10^{15}$ acceptors per cm³. What part of the available electrons is free at 300 K and at 100 K?
4. How far do the effects left out of the model move the binding energy, and what does an electric field do to the donor?

The algebra uses atomic units, in which $\hbar$, the elementary charge, the free-electron mass and $4\pi\varepsilon_0$ equal one. The energy unit is the hartree, 27.21139 eV, and the length unit is the bohr, 0.529177 angstrom. Energies are measured from the conduction-band edge.

The model keeps one band minimum with kinetic energy $p^2/(2m)$ and replaces the crystal by a uniform dielectric:

$$H=\frac{p^2}{2m}-\frac{1}{\varepsilon r}.$$

Here $\psi$ is the envelope that modulates the band-edge Bloch function. The model requires this envelope to vary slowly over a lattice cell, which the computed orbit size must justify.

## First estimate by scaling

Measure length in units of $a=\varepsilon/m$ by writing $\mathbf r=a\mathbf s$. The kinetic term acquires the factor $1/(ma^2)=m/\varepsilon^2$, and the potential the factor $1/(\varepsilon a)=m/\varepsilon^2$. Hence

$$H=\frac{m}{\varepsilon^2}\left(-\frac12\nabla_s^2-\frac1s\right).$$

The bracket contains no material parameter. Every bound-state energy is therefore a pure number times $m/\varepsilon^2$, and every length a pure number times $a$. The two units are

$$\frac{m}{\varepsilon^2}=\frac{0.2}{8.9^2}\times27.21\ \text{eV}=0.0687\ \text{eV},$$

$$a=\frac{8.9}{0.2}\times0.5292\ \text{angstrom}=23.55\ \text{angstrom}.$$

The uncertainty relation gives a rough value of the pure number. Let a spherical state have root-mean-square radius $R$. Then $\langle x^2\rangle=R^2/3$, and $\langle x^2\rangle\langle p_x^2\rangle\ge1/4$ gives $\langle p_x^2\rangle\ge3/(4R^2)$. Adding three directions gives $\langle p^2\rangle\ge9/(4R^2)$. Take the smallest allowed value, and replace $\langle1/r\rangle$ by $1/R$:

$$E(R)\approx\frac{9}{8mR^2}-\frac{1}{\varepsilon R}.$$

Setting the derivative to zero gives $9/(4mR^3)=1/(\varepsilon R^2)$, so $R=\tfrac94a$. Inserting this radius,

$$E\approx\frac{m}{\varepsilon^2}\left(\frac{9}{8}\cdot\frac{16}{81}-\frac49\right)=-\frac29\,\frac{m}{\varepsilon^2}.$$

The estimate is a binding energy of 0.015 eV and a root-mean-square radius of 53 angstrom. Because two approximations were made, this energy is not a bound on the true one.

## Exact solution of the model

The ground state follows from an integral that cannot be negative. For any normalized $\psi$ and $a=\varepsilon/m$,

$$0\le\int\left|\nabla\psi+\frac{\hat{\mathbf r}}{a}\psi\right|^2d^3r
=\int|\nabla\psi|^2d^3r+\frac1{a^2}+\frac1a\int\hat{\mathbf r}\cdot\nabla|\psi|^2\,d^3r.$$

The last term arises because the two cross terms are $\psi^*\nabla\psi+\psi\nabla\psi^*=\nabla|\psi|^2$. Integrate it by parts. The surface term vanishes at infinity for a bound state, and on a small sphere around the origin because the sphere's area vanishes. Since $\nabla\cdot\hat{\mathbf r}=2/r$,

$$\int\hat{\mathbf r}\cdot\nabla|\psi|^2\,d^3r=-2\left\langle\frac1r\right\rangle.$$

Also $\int|\nabla\psi|^2d^3r=\langle p^2\rangle$. Dividing the inequality by $2m$ gives

$$\frac{\langle p^2\rangle}{2m}-\frac1{ma}\left\langle\frac1r\right\rangle\ge-\frac1{2ma^2}.$$

Because $ma=\varepsilon$, the left side is $\langle H\rangle$. No state lies below $-1/(2ma^2)$. Equality requires $\nabla\psi=-\hat{\mathbf r}\psi/a$, whose normalized solution is

$$\psi=\frac{e^{-r/a}}{\sqrt{\pi a^3}},\qquad E_b=\frac1{2ma^2}=\frac{m}{2\varepsilon^2},\qquad a=\frac{\varepsilon}{m}.$$

The normalization uses $4\pi\int_0^\infty r^2e^{-2r/a}dr=\pi a^3$. For the given parameters

$$E_b=\tfrac12\times0.0687\ \text{eV}=0.03435\ \text{eV}=34.35\ \text{meV},$$

$$a=23.55\ \text{angstrom}=2.355\ \text{nm}.$$

These digits follow from taking the inputs as exact and serve the arithmetic below. For the real material even the second digit is uncertain, as the last sections show.

The Bohr radius $a$ is the decay length of the envelope. The radial density is $P(r)=4r^2e^{-2r/a}/a^3$, and $P'(r)=0$ at $r=a$, so $a$ is also the most probable distance. The mean distance is larger:

$$\langle r\rangle=\frac4{a^3}\,\frac{3!}{(2/a)^4}=\frac32a=35.3\ \text{angstrom}.$$

The orbit is an order of magnitude wider than a bond of about 2 angstrom, which supports the slow-envelope assumption except close to the donor.

## Comparison of the two

The scaling with $m$ and $\varepsilon$ was already exact within the model. The pure number was not: $2/9$ instead of $1/2$, so the estimated binding is too small by a factor 2.25.

To trace this factor, write $\langle p^2\rangle=A/R^2$ and $\langle1/r\rangle=B/R$. Minimizing $A/(2mR^2)-B/(\varepsilon R)$ gives $R=Aa/B$ and a binding energy

$$\frac{B^2}{2A}\,\frac{m}{\varepsilon^2}.$$

The estimate used $A=9/4$ and $B=1$. In the exact state

$$R^2=\frac4{a^3}\frac{4!}{(2/a)^5}=3a^2,\qquad
\left\langle\frac1r\right\rangle=\frac4{a^3}\frac1{(2/a)^2}=\frac1a.$$

The potential energy is thus $-1/(\varepsilon a)=-2E_b$. The kinetic energy must be $E_b$, so $\langle p^2\rangle=1/a^2$. These values give $A=3$ and $B=\sqrt3$, and $B^2/(2A)=1/2$.

The estimate therefore made two errors of opposite effect. It charged too little kinetic energy, which alone would deepen the level, and it counted too little attraction, which raises it. In $B^2/(2A)$ the first error multiplies the binding by $3/(9/4)=4/3$ and the second by $1/3$, so the second prevails. The attraction was undercounted because the electron's distance varies, and short distances weigh most in $\langle1/r\rangle$. The exact root-mean-square radius is $\sqrt3a=40.8$ angstrom, against the estimated 53 angstrom.

## Free electrons in a compensated layer

Let $N_D$ and $N_A$ be the donor and acceptor densities, $n$ the free-electron density, $\mu$ the chemical potential and $\theta=k_BT$. Each acceptor is assumed to have captured one electron, and holes are neglected.

A donor may be empty, with statistical weight 1, or hold one electron of either spin, with total weight $2e^{(\mu+E_b)/\theta}$. Double occupation is left out. A second electron can still bind, as in the negative hydrogen ion, but repulsion leaves it only about 5% of $E_b$. In a sparsely filled band this state changes the free shares below by less than half a percentage point. The ratio of ionized to neutral donors is then

$$\frac{N_D^+}{N_D^0}=\frac12e^{-(\mu+E_b)/\theta}.$$

When the band is sparsely filled, Boltzmann statistics give

$$n=2\int\frac{d^3k}{(2\pi)^3}e^{(\mu-k^2/2m)/\theta}=N_ce^{\mu/\theta},\qquad N_c=2\left(\frac{m\theta}{2\pi}\right)^{3/2}.$$

Each of the three Gaussian integrals has contributed $\sqrt{m\theta/2\pi}$. Multiplying $n$ by the donor ratio removes $\mu$. Neutrality requires $N_D^+=n+N_A$, hence $N_D^0=N_D-N_A-n$, and

$$\frac{n(n+N_A)}{N_D-N_A-n}=N_1,\qquad N_1=\frac{N_c}{2}e^{-E_b/\theta}.$$

This is a quadratic equation with positive root

$$n=\frac{2N_1(N_D-N_A)}{N_A+N_1+\sqrt{(N_A+N_1)^2+4N_1(N_D-N_A)}}.$$

At 300 K, $\theta=0.02585$ eV and $N_c=2.244\times10^{18}$ cm⁻³, so

$$N_1=1.122\times10^{18}\,e^{-1.329}\ \text{cm}^{-3}=2.97\times10^{17}\ \text{cm}^{-3}.$$

The root is $n=7.75\times10^{15}$ cm⁻³, or 97% of the available $N_D-N_A=8\times10^{15}$ cm⁻³. The binding energy exceeds $\theta$, yet few donors are neutral. The reason is the number of band states: $N_c$ is over two hundred times $N_D$, which outweighs the Boltzmann factor.

At 100 K, $\theta=0.00862$ eV and $N_c=4.32\times10^{17}$ cm⁻³. Now $N_1=4.0\times10^{15}$ cm⁻³, below $N_D$, and $n=3.41\times10^{15}$ cm⁻³. Only 43% of the available electrons are free.

On further cooling, compensation changes the activation law. Once $N_1$ and $n$ are far below $N_A$, the equation reduces to

$$n\approx N_1\frac{N_D-N_A}{N_A}\propto N_c\,e^{-E_b/\theta}.$$

Without acceptors it would give $n\approx\sqrt{N_1N_D}$, whose exponent is $-E_b/(2\theta)$. A slope of $\ln n$ against $1/T$ can thus be converted to a binding energy only if the compensation regime is known. The power of $T$ in the prefactor must also be divided out first: $T^{3/2}$ from $N_c$ in the compensated case, $T^{3/4}$ from its square root without acceptors. At 100 K the example is in neither limit, since $n$ and $N_A$ are of similar size.

Excited donor states hold some further electrons. The functions $xe^{-r/2a}$, $ye^{-r/2a}$, $ze^{-r/2a}$ and $(1-r/2a)e^{-r/2a}$ all satisfy

$$\nabla^2\psi=\left(\frac1{4a^2}-\frac2{ar}\right)\psi.$$

Multiplying by $-1/(2m)$ turns the second term into $+\psi/(mar)=\psi/(\varepsilon r)$, which cancels the attraction. Their energy is $-1/(8ma^2)=-E_b/4$. They multiply the neutral weight by $1+4e^{-3E_b/4\theta}$, which is 2.5 at 300 K. The free share falls from 97% to 93% there, and from 43% to 39% at 100 K. These figures show only the direction and rough size of the effect. With unscreened levels, adding the nine orbital states of the next shell, at $-E_b/9$, would lower the shares further, to 86% and 36%. The sum over all shells of an isolated donor diverges, because the number of states grows while their energy approaches the band edge. In a real layer, screening and neighbouring donors cut it off.

## What the model neglects

The following changes are estimated one at a time, with the other parameters held fixed. A positive change means stronger binding.

**Permittivity.** Since $E_b\propto\varepsilon^{-2}$, using $\varepsilon=10$ instead of 8.9 gives 0.0272 eV, a change of $-0.0071$ eV.

**Screening by free electrons.** If the donor lowers an electron's potential energy by $\phi$, a small $\phi/\theta$ raises the electron density by $n\phi/\theta$. Poisson's equation becomes $\nabla^2\phi=\phi/L^2$ away from the donor, with

$$L^2=\frac{\varepsilon\theta}{4\pi n},\qquad \phi=\frac{e^{-r/L}}{\varepsilon r}.$$

At 300 K, $L=405$ angstrom. Finite-difference diagonalization of the radial equation with this potential gives a change of $-0.0038$ eV. Linear screening is itself questionable within about 55 angstrom of the donor, where $\phi$ exceeds $\theta$. This region holds most of the orbit, so the number is only a rough size.

**The central cell.** The dielectric cannot screen fully at the donor itself. As a simple picture, put the polarization charge $-(1-1/\varepsilon)$ on a shell of radius $r_c=2$ angstrom, roughly a bond length. Outside, the attraction is unchanged. Inside, the electron gains the extra potential energy

$$-\left(1-\frac1\varepsilon\right)\left(\frac1r-\frac1{r_c}\right).$$

With the density set to its central value $1/(\pi a^3)$, first-order perturbation theory gives an increase in binding of

$$\frac{4\pi}{\pi a^3}\left(1-\frac1\varepsilon\right)\left(\frac{r_c^2}{2}-\frac{r_c^2}{3}\right)
=\frac23\left(1-\frac1\varepsilon\right)\frac{r_c^2}{a^3},$$

or 0.0026 eV. Radial diagonalization gives 0.0051 eV, almost twice as much. The extra attraction is not weak: compared with the confinement energy $1/(mr_c^2)$, its scale $(1-1/\varepsilon)/r_c$ has the ratio $mr_c(1-1/\varepsilon)=0.67$, so the envelope is drawn inward. An effective mass is also doubtful at this distance. The number indicates a size, not a prediction for a particular donor element.

**Lattice motion.** The static permittivity assumes that the ions follow the electron. Their optical vibrations have energy $\omega\approx0.091$ eV, and without ionic motion the permittivity is $\varepsilon_\infty\approx5.3$. Define $\kappa=1/\varepsilon_\infty-1/\varepsilon$. The ions must change the interaction of two fixed unit charges by $-\kappa/r$. In second-order perturbation theory the cross term is $-2\sum_q|V_q|^2\cos(\mathbf q\cdot\mathbf r)/\omega$. Comparison with the Fourier transform $4\pi/q^2$ of $1/r$ gives $|V_q|^2=2\pi\omega\kappa/(\Omega q^2)$ in crystal volume $\Omega$. For an electron of momentum $\mathbf k$ the energy shift is

$$\Delta(k)=-\int\frac{d^3q}{(2\pi)^3}\frac{2\pi\omega\kappa}{q^2}\,\frac{1}{D-\mathbf k\cdot\mathbf q/m},\qquad D=\omega+\frac{q^2}{2m}.$$

Expand in $\mathbf k$. The linear term averages to zero over angles, and $(\mathbf k\cdot\mathbf q)^2$ averages to $k^2q^2/3$:

$$\Delta(k)-\Delta(0)\approx-\frac{\omega\kappa k^2}{3\pi m^2}\int_0^\infty\frac{q^2dq}{D^3}.$$

With $q=\sqrt{2m\omega}\tan t$, the integral is $(2m\omega)^{3/2}\omega^{-3}\int_0^{\pi/2}\sin^2t\cos^2t\,dt$, and the angular factor is $\pi/16$. Therefore

$$\Delta(k)-\Delta(0)\approx-\frac{\alpha}{6}\,\frac{k^2}{2m},\qquad \alpha=\kappa\sqrt{\frac{m}{2\omega}}=0.417.$$

To leading order the mass rises by the fraction $\alpha/6$, about 7%, and binding by 0.0024 eV. The constant $\Delta(0)$ shifts the band edge and the bound level alike. This treatment needs $E_b\ll\omega$; the ratio here is 0.38, so the estimate is rough. If 0.2 is a measured mass that already includes lattice motion, the correction must not be added again.

**Band shape.** A simple two-band relation $E(1+E/E_g)=T$, with $T=p^2/2m$ and gap $E_g\approx3.4$ eV, gives $E\approx T-T^2/E_g$. In the ground state $T\psi=E_b(2a/r-1)\psi$. Since $\langle a/r\rangle=1$ and $\langle a^2/r^2\rangle=2$,

$$\langle T^2\rangle=E_b^2(4\times2-4\times1+1)=5E_b^2.$$

If only the kinetic energy is changed in this way, binding grows by $5E_b^2/E_g=0.0017$ eV. That is too much, because the donor potential $V=-1/(\varepsilon r)$ also acts on the valence-band part of the state. Eliminating that part replaces $1/(2m)$ in the kinetic energy by $1/[2m(1+(E-V)/E_g)]$, placed between the two momentum operators. To first order in $1/E_g$, binding then grows by $\langle\mathbf p\cdot(E-V)\,\mathbf p\rangle/(2mE_g)$. In the ground state $|\nabla\psi|^2=|\psi|^2/a^2$, $1/(2ma^2)=E_b$ and $\langle E-V\rangle=-E_b+2E_b=E_b$. The increase is therefore $E_b^2/E_g$, only about 0.0003 eV. If instead the mass along the crystal axis is 0.22 and the other two remain 0.2, the spherical state feels the mean inverse mass, and binding grows by 0.0011 eV.

**Electric field.** A field $F$ makes the potential energy along its downhill direction $-1/(\varepsilon x)-Fx$. Its maximum lies at $x=1/\sqrt{\varepsilon F}$ and equals $-2\sqrt{F/\varepsilon}$. The barrier top reaches the unperturbed level when

$$F=\frac{\varepsilon E_b^2}{4}=0.018\ \text{MV/cm}.$$

Tunnelling can empty the donor at lower fields. The estimate omits the energy of the electron's sideways motion at the barrier and the field's downward shift of the level. Both raise the field needed to pass over the barrier, so the value is a rough scale.

## The numbers beside a real device

The doping, compensation and 300 K temperature are rough values for the drift layer of a GaN power device; 100 K is far below usual operation. The mass is typical, while permittivities from about 9 to 10 are in use. That choice alone moves the binding by about a fifth, more than any other energy correction estimated here. The corrections have different signs and are not independent, so their sum would not be a better binding energy. A fair reading is a shallow level near 0.03 eV, with an uncertainty of several thousandths of an eV.

The assumption of zero field fails in a device that blocks a high voltage. A breakdown field of roughly 3 MV/cm is more than a hundred times this simple estimate of the over-barrier field. In the high-field part of a blocking layer the bound level does not survive, and the ionization shares calculated above do not apply. They describe nearly field-free regions, where the donors are 464 angstrom apart on the scale $N_D^{-1/3}$, far more than the orbit radius. At much heavier doping the orbits overlap and the picture of isolated donors fails.
